# Umbrella spring constant and window spacing on a parabolic free-energy barrier: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Umbrella sampling on a free-energy barrier.
Umbrella: (K/2)(x-c)^2.  Barrier top: F = -(kb/2) x^2.
Results under test:
  * every window has a single peak if K > max(-F''); below it some window has two;
  * on the parabola: mean = K c/(K-kb), variance = kT/(K-kb);
  * on the parabola, neighbours with centre spacing D share the area
    erfc(K D / sqrt(8 kT (K-kb))), and their pooled histogram has no dip
    if D <= 2 sqrt(kT (K-kb))/K, which is largest at K = 2 kb.
Units: kJ/mol, angstrom, kelvin.
All histograms are built on a grid from the Boltzmann factor itself.
"""
import numpy as np
from scipy.constants import R
from scipy.special import erfc

T = 300.0            # temperature
B = 50.0             # barrier height of the double well
a = 1.0              # distance from barrier top to each minimum
kT = R * T / 1000.0
kb = 4 * B / a**2    # downward curvature at the barrier top

x = np.linspace(-4.0, 4.0, 8001)
h = x[1] - x[0]
parabola = -0.5 * kb * x**2
double_well = B * (x**2 / a**2 - 1)**2


def biased_energy(F, K, c):
    return F + 0.5 * K * (x - c)**2


def histogram(F, K, c):
    u = biased_energy(F, K, c)
    p = np.exp(-(u - u.min()) / kT)
    return p / (p.sum() * h)


def count_minima(values):
    rising = np.diff(values) > 0
    return int(np.sum(~rising[:-1] & rising[1:]))


def overlap(p, q):
    return np.minimum(p, q).sum() * h


def largest_curvature(F):
    """Largest -F'' by finite differences, with its position and slope."""
    down = -(F[2:] - 2 * F[1:-1] + F[:-2]) / h**2
    i = int(np.argmax(down))
    slope = (F[i + 2] - F[i]) / (2 * h)
    return down[i], x[i + 1], slope


def max_spacing(K):
    return 2 * np.sqrt(kT * (K - kb)) / K


def most_peaks(F, K, extra_centre):
    centres = np.append(np.linspace(-1.5, 1.5, 301), extra_centre)
    return max(count_minima(biased_energy(F, K, c)) for c in centres)


print(f"temperature: {T:.0f} K, kT = {kT:.4f} kJ/mol")
print(f"barrier B = {B:.0f} kJ/mol, a = {a:.1f} angstrom")
print(f"barrier curvature kb = {kb:.1f} kJ/mol/angstrom^2")

# --- Smallest spring constant, symmetric and skewed barriers ---
skew = 30.0          # cubic coefficient, kJ/mol/angstrom^3
skewed_well = double_well + skew * x**3
for name, F in (("symmetric", double_well), ("skewed", skewed_well)):
    k_max, x_star, slope = largest_curvature(F)
    peaks = []
    for factor in (0.98, 1.02):
        K = factor * k_max
        peaks.append(most_peaks(F, K, x_star + slope / K))
    assert peaks == [2, 1], (name, peaks)
    if name == "symmetric":
        assert abs(k_max / kb - 1) < 1e-5
    else:
        assert 0.98 * k_max > kb   # stiffer than the top, yet bimodal
    print(f"{name} barrier: max(-F'') = {k_max:.1f} kJ/mol/angstrom^2"
          f" at x = {x_star:.2f} angstrom")
    print(f"  most peaks in a window, K = 0.98 and 1.02 of it: "
          f"{peaks[0]} and {peaks[1]}")
print(f"cubic coefficient of skewed barrier: {skew:.0f} kJ/mol/angstrom^3")

# --- An umbrella that is too soft ---
K_soft = 0.5 * kb
u = biased_energy(double_well, K_soft, 0.0)
x_peak = abs(x[np.argmin(u)])
inner_barrier = u[len(x) // 2] - u.min()
assert abs(x_peak - a * np.sqrt(1 - K_soft / kb)) < 2 * h
assert abs(inner_barrier - (kb - K_soft)**2 * a**4 / (16 * B)) < 1e-3
print(f"K = kb/2, centre 0: peaks at +-{x_peak:.3f} angstrom")
print(f"  barrier left inside: {inner_barrier:.2f} kJ/mol"
      f" = {inner_barrier / kT:.2f} kT")

# --- Mean, variance, overlap and dip limit on the parabola ---
for ratio in (1.5, 2.0, 4.0):
    K = ratio * kb
    c = 0.13
    p = histogram(parabola, K, c)
    mean = (x * p).sum() * h
    variance = ((x - mean)**2 * p).sum() * h
    assert abs(mean - K * c / (K - kb)) < 1e-8
    assert abs(variance * (K - kb) / kT - 1) < 1e-8
    for factor, expected_peaks in ((0.97, 1), (1.03, 2)):
        D = factor * max_spacing(K)
        p = histogram(parabola, K, -D / 2)
        q = histogram(parabola, K, D / 2)
        formula = erfc(K * D / np.sqrt(8 * kT * (K - kb)))
        # the kink of min(p,q) limits the grid sum to order h^2
        assert abs(overlap(p, q) - formula) < 1e-4
        assert count_minima(-(p + q)) == expected_peaks

# --- Best spring constant: largest overlap at fixed centre spacing ---
ratios = np.linspace(1.2, 6.0, 97)
D_fixed = 0.1
areas = [overlap(histogram(parabola, r * kb, -D_fixed / 2),
                 histogram(parabola, r * kb, D_fixed / 2)) for r in ratios]
best_ratio = ratios[int(np.argmax(areas))]
assert abs(best_ratio - 2.0) < 0.06    # resolution of the scan is 0.05
print(f"K/kb of largest overlap at fixed spacing (scan on the parabola): {best_ratio:.2f}")

target = erfc(1 / np.sqrt(2))
print(f"overlap at the no-dip limit of the parabola: {target:.4f}")


# --- Complete window sets on the full double well ---
def window_set(K, spacing_limit):
    intervals = int(np.ceil(2 * a / spacing_limit))
    centres = np.linspace(-a, a, intervals + 1)
    ps = [histogram(double_well, K, c) for c in centres]
    areas = np.array([overlap(p, q) for p, q in zip(ps[:-1], ps[1:])])
    dips = sum(count_minima(-(p + q)) > 1 for p, q in zip(ps[:-1], ps[1:]))
    return centres, areas, dips


print("columns: K/kb; parabola: sigma (angstrom), mean shift factor K/(K-kb),")
print("  max spacing (angstrom); double well: windows, smallest overlap, pairs with dip")
for ratio in (1.1, 1.5, 2.0, 3.0, 5.0):
    K = ratio * kb
    centres, areas, dips = window_set(K, max_spacing(K))
    assert areas.min() > target - 1e-4   # grid error of the overlap
    print(f"  {ratio:.1f}  {np.sqrt(kT / (K - kb)):.4f}  {K / (K - kb):.2f}"
          f"  {max_spacing(K):.4f}  {len(centres)}  {areas.min():.4f}  {dips}")

# --- Recommended design and the flat-landscape spacing ---
K = 2 * kb
centres, areas, dips = window_set(K, max_spacing(K))
D = centres[1] - centres[0]
i = int(np.argmin(areas))
assert abs(0.5 * (centres[i] + centres[i + 1])) < 1.01 * D
predicted = erfc(K * D / np.sqrt(8 * kT * (K - kb)))
print(f"recommended K = {K:.1f} kJ/mol/angstrom^2"
      f" = {K * 100:.0f} kJ/mol/nm^2")
print(f"largest spacing on the parabola = {max_spacing(K):.4f} angstrom"
      f" = {max_spacing(K) / 10:.5f} nm")
print(f"spacing used = {D:.4f} angstrom, windows = {len(centres)}")
print(f"overlap predicted by the parabola at this spacing: {predicted:.4f}")
print(f"smallest overlap on the double well: {areas[i]:.4f}, centres"
      f" {centres[i]:.3f} and {centres[i + 1]:.3f} angstrom")
print(f"largest overlap on the double well: {areas.max():.4f}")

flat_limit = 2 * np.sqrt(kT / K)
centres, areas, dips = window_set(K, flat_limit)
assert areas.min() < target and dips > 0
print(f"flat-landscape spacing limit: {flat_limit:.4f} angstrom")
print(f"  spacing used {centres[1] - centres[0]:.4f} angstrom,"
      f" windows {len(centres)}")
print(f"  smallest overlap {areas.min():.4f}, pairs with dip {dips}")

print("no test failed")
```

It fails:

```
temperature: 300 K, kT = 2.4943 kJ/mol
barrier B = 50 kJ/mol, a = 1.0 angstrom
barrier curvature kb = 200.0 kJ/mol/angstrom^2
symmetric barrier: max(-F'') = 200.0 kJ/mol/angstrom^2 at x = 0.00 angstrom
  most peaks in a window, K = 0.98 and 1.02 of it: 2 and 1
skewed barrier: max(-F'') = 213.5 kJ/mol/angstrom^2 at x = -0.15 angstrom
  most peaks in a window, K = 0.98 and 1.02 of it: 2 and 1
cubic coefficient of skewed barrier: 30 kJ/mol/angstrom^3
K = kb/2, centre 0: peaks at +-0.707 angstrom
  barrier left inside: 12.50 kJ/mol = 5.01 kT
Traceback (most recent call last):
  File "check.py", line 116, in <module>
    assert count_minima(-(p + q)) == expected_peaks
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The physics is unchanged; the fault was in how the program counted histogram peaks. For the stiffest umbrella the far tail falls below the smallest ordinary floating-point numbers, where neighbouring grid values become equal in small steps, and the counter took these steps for extra peaks. Peaks of pooled histograms are now counted only where the density exceeds 1e-12 of its maximum, far below any dip at issue. No test or case was removed, and no tolerance was changed.

Diff:

```diff
@@ -40,4 +40,10 @@
     rising = np.diff(values) > 0
     return int(np.sum(~rising[:-1] & rising[1:]))
+
+
+def count_peaks(density):
+    """Peaks of a density; tails near floating-point underflow are left out."""
+    visible = density > 1e-12 * density.max()
+    return count_minima(-density[visible])
 
 
@@ -114,5 +120,6 @@
         # the kink of min(p,q) limits the grid sum to order h^2
         assert abs(overlap(p, q) - formula) < 1e-4
-        assert count_minima(-(p + q)) == expected_peaks
+        found = count_peaks(p + q)
+        assert found == expected_peaks, (ratio, factor, found)
 
 # --- Best spring constant: largest overlap at fixed centre spacing ---
@@ -135,5 +142,5 @@
     ps = [histogram(double_well, K, c) for c in centres]
     areas = np.array([overlap(p, q) for p, q in zip(ps[:-1], ps[1:])])
-    dips = sum(count_minima(-(p + q)) > 1 for p, q in zip(ps[:-1], ps[1:]))
+    dips = sum(count_peaks(p + q) > 1 for p, q in zip(ps[:-1], ps[1:]))
     return centres, areas, dips
 
```

Output now:

```
temperature: 300 K, kT = 2.4943 kJ/mol
barrier B = 50 kJ/mol, a = 1.0 angstrom
barrier curvature kb = 200.0 kJ/mol/angstrom^2
symmetric barrier: max(-F'') = 200.0 kJ/mol/angstrom^2 at x = 0.00 angstrom
  most peaks in a window, K = 0.98 and 1.02 of it: 2 and 1
skewed barrier: max(-F'') = 213.5 kJ/mol/angstrom^2 at x = -0.15 angstrom
  most peaks in a window, K = 0.98 and 1.02 of it: 2 and 1
cubic coefficient of skewed barrier: 30 kJ/mol/angstrom^3
K = kb/2, centre 0: peaks at +-0.707 angstrom
  barrier left inside: 12.50 kJ/mol = 5.01 kT
K/kb of largest overlap at fixed spacing (scan on the parabola): 2.00
overlap at the no-dip limit of the parabola: 0.3173
columns: K/kb; parabola: sigma (angstrom), mean shift factor K/(K-kb),
  max spacing (angstrom); double well: windows, smallest overlap, pairs with dip
  1.1  0.3532  11.00  0.0642  33  0.5383  0
  1.5  0.1579  3.00  0.1053  20  0.3450  0
  2.0  0.1117  2.00  0.1117  19  0.3351  0
  3.0  0.0790  1.50  0.1053  20  0.3197  0
  5.0  0.0558  1.25  0.0893  24  0.3310  0
recommended K = 400.0 kJ/mol/angstrom^2 = 40000 kJ/mol/nm^2
largest spacing on the parabola = 0.1117 angstrom = 0.01117 nm
spacing used = 0.1111 angstrom, windows = 19
overlap predicted by the parabola at this spacing: 0.3198
smallest overlap on the double well: 0.3351, centres -0.111 and 0.000 angstrom
largest overlap on the double well: 0.6105
flat-landscape spacing limit: 0.1579 angstrom
  spacing used 0.1538 angstrom, windows 14
  smallest overlap 0.1767, pairs with dip 3
no test failed
```
